# Clamped-ion and internal-relaxation parts of the wurtzite piezoelectric constant e33

A calculation of $e_{33}$ for a wurtzite crystal begins by stretching the cell along $c$. One must then decide what the atoms do: keep their fractional coordinates, keep the axial bond length, or relax. For the rough AlN values used below, fixed fractional coordinates give $-0.5\ \mathrm{C/m^2}$, while relaxation gives about $+1.4\ \mathrm{C/m^2}$. The decision changes even the sign. The two answers are connected by

$$
e_{33}=e_{33}^{(0)}-\frac{4eZ}{\sqrt3\,a^2}\,\frac{du}{d\varepsilon}. \tag{1}
$$

The first term is the clamped-ion part. The second is the internal-relaxation part, built from a Born charge $Z$ and the strain derivative of the internal parameter $u$. All three ingredients can be calculated separately, provided that they share the same conventions.

## Geometry and conventions

The primitive cell has basal lattice constant $a$, height $c$ and volume $\Omega=\sqrt3\,a^2c/2$. It holds two cations at fractional heights $0$ and $1/2$, and two anions at $u$ and $1/2+u$. Each anion lies directly above a cation at distance $uc$, which is the axial bond. The positive $c$ direction runs from cation to anion along this bond. Reversing the axis reverses the sign of $P$ and of both parts of $e_{33}$.

The strain is $\varepsilon=\delta c/c$, with $a$ fixed. Every derivative is taken at $\varepsilon=0$. The crystal is an insulator, its nuclei are treated as static, and the response is linear.

One internal parameter is enough for the following reason. A stretch along $c$ preserves the threefold axes through the atoms, which fix the in-plane positions. It also preserves the screw axis, which keeps like atoms half a cell apart in height. Apart from a translation of the whole crystal, the height of the anions above the cations is then the only freedom left. This assumes that the relaxed crystal does not break its symmetry spontaneously.

The charge $Z$ belongs to the cation, for displacement along $c$, in units of the elementary charge $e>0$. It is defined at zero macroscopic field. I write

$$
K=\frac{4e}{\sqrt3\,a^2},
$$

which has the unit of polarization.

## First derivation: polarization along the relaxation path

At zero field the polarization along $c$ is a function $P(\varepsilon,u)$. When the crystal is strained slowly, $u$ follows as $u(\varepsilon)$, and the chain rule gives

$$
e_{33}=\frac{dP}{d\varepsilon}
=\left.\frac{\partial P}{\partial\varepsilon}\right|_{u}
+\left.\frac{\partial P}{\partial u}\right|_{\varepsilon}\frac{du}{d\varepsilon}. \tag{2}
$$

The first term defines $e_{33}^{(0)}$. "Clamped" here means that the fractional coordinates are fixed, so the ions move apart in proportion to the cell.

For the second term, the cell is fixed and the atoms move by small distances $\delta z_i$. The Born charges are defined by

$$
\Omega\,\delta P=e\sum_i Z_i\,\delta z_i. \tag{3}
$$

Moving all atoms and their electrons together leaves the polarization of a neutral crystal unchanged. Hence $\sum_iZ_i=0$. The two cations are equivalent by symmetry, and so are the two anions, so $2Z+2Z_{\rm anion}=0$ and $Z_{\rm anion}=-Z$.

Raising $u$ by $\delta u$ moves both anions up by $c\,\delta u$ and leaves the cations in place. Equation (3) becomes

$$
\Omega\,\delta P=2e(-Z)\,c\,\delta u .
$$

Dividing by the volume gives

$$
\frac{\partial P}{\partial u}
=-\frac{2eZc}{\sqrt3\,a^2c/2}
=-\frac{4eZ}{\sqrt3\,a^2}=-KZ. \tag{4}
$$

The factor 4 is the product of two anions per cell and the 2 from the cell volume. The height $c$ cancels. Substituting (4) into (2) gives (1). If the anion charge is used in place of $Z$, the minus sign in (1) becomes a plus.

### Is the derivative unambiguous?

The bulk polarization is defined up to a quantum. Along $c$ the quantum for one electron is $ec/\Omega=2e/(\sqrt3\,a^2)$, and it is twice that for paired spins. Neither value contains $c$. At fixed $a$, a change of branch therefore adds a constant to $P$ and nothing to $dP/d\varepsilon$.

The same geometry removes a second ambiguity. What a circuit measures is the charge that flows through the crystal per unit area. The area normal to $c$ does not change here, so this charge density equals the change of $P$. The "proper" coefficient, defined by the current, and the "improper" one, defined by the derivative of $P$, therefore coincide for this strain.

## Second derivation: stress produced by a voltage

The same coefficient can be found by holding the cell rigid, applying a voltage, and calculating the stress. Let $\mathcal E$ be the voltage per cell divided by the unstrained height $c$. At zero strain this is the ordinary field. Keeping $\mathcal E$ fixed during a strain means keeping the voltage fixed.

The energy of the crystal together with its voltage source, per unstrained volume, is to first order in the field

$$
\Phi(\varepsilon,u,\mathcal E)=W(\varepsilon,u)-\mathcal E\,P(\varepsilon,u)+O(\mathcal E^2). \tag{5}
$$

Here $W$ is the zero-field energy density. The field term keeps this simple form at finite strain because the cell volume grows by the factor $1+\varepsilon$ while the true field at fixed voltage falls by the same factor.

**Force on the sublattices.** In this derivation the Born charge enters as a force: the field pushes each anion with $-eZ\mathcal E$. If $u$ rises by $\delta u$, the work done on the two anions per volume is

$$
\frac{2(-eZ\mathcal E)(c\,\delta u)}{\Omega}=-KZ\,\mathcal E\,\delta u .
$$

The field part of $\Phi$ changes by minus this work, so

$$
\frac{\partial^2\Phi}{\partial u\,\partial\mathcal E}=KZ. \tag{6}
$$

**Response of $u$ to the field.** At fixed cell, equilibrium requires $\partial\Phi/\partial u=0$. Subscripts on $W$ denote derivatives. Since $W_u=0$ before the field is applied, the linear change obeys

$$
W_{uu}\,\delta u+KZ\,\mathcal E=0,
\qquad
\delta u=-\frac{KZ}{W_{uu}}\,\mathcal E. \tag{7}
$$

A stable crystal has $W_{uu}>0$. A field along $+c$ therefore lowers the anions towards the cations beneath them, as the sign of their charge requires.

**Stress.** The stress, counted positive in tension, is the derivative of the relaxed $\Phi$ with respect to strain. The indirect contribution through $u$ vanishes because $\partial\Phi/\partial u=0$. What remains is the explicit derivative, evaluated at the displaced $u$:

$$
\sigma=W_\varepsilon+W_{\varepsilon u}\,\delta u-e_{33}^{(0)}\mathcal E. \tag{8}
$$

The first term is any residual stress and does not depend on the field. The last term follows from (5), since $-\partial^2\Phi/\partial\varepsilon\,\partial\mathcal E$ at fixed $u$ is $\partial P/\partial\varepsilon|_u$. The converse coefficient is $e_{33}=-d\sigma/d\mathcal E$. Inserting (7) into (8) gives

$$
e_{33}=e_{33}^{(0)}+KZ\,\frac{W_{\varepsilon u}}{W_{uu}}. \tag{9}
$$

**Recognizing the strain derivative.** At zero field, $u(\varepsilon)$ is fixed by $W_u(\varepsilon,u)=0$. Differentiating this condition along the path gives

$$
W_{u\varepsilon}+W_{uu}\frac{du}{d\varepsilon}=0,
\qquad
\frac{du}{d\varepsilon}=-\frac{W_{u\varepsilon}}{W_{uu}}. \tag{10}
$$

Inserting (10) into (9) gives (1) again. The agreement of the direct coefficient $dP/d\varepsilon$ with the converse coefficient $-d\sigma/d\mathcal E$ expresses the fact that both are the same mixed second derivative of the relaxed $\Phi$.

## What the two parts mean

### Rigid ions have no clamped term

Put rigid point charges $\pm Ze$ on the atoms. Their dipole per volume is

$$
P=\frac{Zec}{\Omega}\left[0+\tfrac12-u-\left(\tfrac12+u\right)\right]=-\frac{2Zecu}{\Omega}=-KZu .
$$

At fixed $u$ this does not depend on $c$: the dipole and the volume grow in the same ratio. The clamped-ion part is therefore entirely due to electrons that do not follow the homogeneous stretch as rigid charges would.

### The division depends on what is held

Suppose the axial bond length $uc$ is held instead of $u$. Then $u=u_0/(1+\varepsilon)$ and $du/d\varepsilon=-u_0$. Equation (2) gives the constrained coefficient

$$
e_{33}^{\rm length}=e_{33}^{(0)}+KZu_0. \tag{11}
$$

The remaining relaxation then contributes $-KZ(du/d\varepsilon+u_0)$, and the sum is unchanged. The total is physical. The division into two parts acquires a meaning once the constraint is named.

### Why $u$ falls under tension

A simple limit gives the sign of $du/d\varepsilon$. Let all four bonds of an anion be equal central springs, unstretched in the ideal structure, where $u=3/8$ and $c^2=8a^2/3$. Every bond then has length $3c/8$. The three inclined bonds rise by $(1/2-u)c=c/8$, so the cosine of their angle to the axis is $1/3$. To first order the bond extensions are

$$
\delta d_{\rm ax}=c\left(\delta u+\tfrac38\varepsilon\right),
\qquad
\delta d_{\rm inc}=\tfrac13\,c\left(\tfrac18\varepsilon-\delta u\right).
$$

The energy is proportional to $\delta d_{\rm ax}^2+3\,\delta d_{\rm inc}^2$. Setting its derivative with respect to $\delta u$ to zero gives

$$
\left(\delta u+\tfrac38\varepsilon\right)-\tfrac13\left(\tfrac18\varepsilon-\delta u\right)=0
\;\Rightarrow\;
\tfrac43\,\delta u=-\tfrac13\varepsilon
\;\Rightarrow\;
\frac{du}{d\varepsilon}=-\frac14. \tag{12}
$$

The axial spring lies along the strain and resists it fully, while the inclined springs give way more easily. The anion therefore moves down relative to a homogeneous stretch. Since its charge is negative, this raises $P$, and the relaxation part of $e_{33}$ is positive. Resistance to bond bending is left out here and acts the other way: fixed bond angles would keep $(1/2-u)c$ constant and give $du/d\varepsilon=+1/8$. With an energy $\tfrac12C_0(\delta d/d)^2$ for each bond and $\tfrac12C_1\,\delta\theta^2$ for each of the six angles at every atom, the slope is $-\tfrac14(C_0-4C_1)/(C_0+8C_1)$. It runs between the two limits and is negative when $C_0>4C_1$.

### A limit with weak covalency

The sign of the clamped part can be derived when few electrons are shared. Consider ions of nominal charge $\pm3$, and let a small number $n$ of electrons per bond pass from anion to cation. In a tight-binding model whose hopping varies as $d^{-2}$ with fixed atomic levels, $n$ varies as the square of the hopping, hence as $d^{-4}$.

Let $n_a$ and $n_b$ belong to the axial and inclined bonds. The axial cation lies $u$ below the anion, and the inclined ones lie $1/2-u$ above it. In units of $ec$, the dipole per formula unit is

$$
p=-3u+n_a u-3n_b\left(\tfrac12-u\right),
\qquad P=\frac{2ec}{\Omega}\,p=Kp. \tag{13}
$$

The signs of the transfer terms follow from the negative charge of the electrons. Now stretch the ideal crystal at fixed $u=3/8$. The relative bond extensions are $\varepsilon$ for the axial bond and $\varepsilon/9$ for the inclined ones, so $\delta n_a=-4n\varepsilon$ and $\delta n_b=-\tfrac49n\varepsilon$. Therefore

$$
\frac{e_{33}^{(0)}}K=\tfrac38(-4n)-\tfrac38\left(-\tfrac49n\right)
=-\tfrac32n+\tfrac16n=-\tfrac43n. \tag{14}
$$

Stretching weakens the downward transfer along the axial bond most. Electrons return upward to the anion, and $P$ falls.

For the Born charge, change $u$ at fixed cell. The relative extensions are $\tfrac83\delta u$ and $-\tfrac89\delta u$, so $\delta n_a=-\tfrac{32}3n\,\delta u$ and $\delta n_b=\tfrac{32}9n\,\delta u$. Differentiating (13) gives

$$
\frac{dp}{du}=-3+n-4n+3n-\tfrac43n=-3-\tfrac43n,
\qquad Z=3+\tfrac43n. \tag{15}
$$

The terms $n$ and $3n$ come from moving the charge already transferred, and the other two from changing the transfer. For weak hopping that varies as $d^{-2}$, this gives $e_{33}^{(0)}=-K(Z-3)$. Another inverse power of $d$ would keep the clamped part negative but break this equality.

## A test crystal

The relations were tested on a tight-binding wurtzite crystal with one $s$ and three $p$ orbitals per atom, nearest-neighbour hopping and a pair repulsion. Its parameters are rough model values and describe no particular material. The polarization was computed as a Berry phase with the orbitals centred on the atoms. The model omits self-consistent fields, dipoles within an atom and long-range forces.

The separately computed parts are $K=3.850\ \mathrm{C/m^2}$, $Z=2.597$, $du/d\varepsilon=-0.2123$ from the energy curvatures in (10), and $e_{33}^{(0)}=-1.160\ \mathrm{C/m^2}$. Their sum, with one more digit kept in each factor, is

$$
e_{33}=-1.1596+3.8502\times2.5972\times0.21233=0.964\ \mathrm{C/m^2}.
$$

Relaxing the crystal at small positive and negative strain and differencing its polarization gives $0.963\ \mathrm{C/m^2}$. These numbers belong to one working mesh of wave vectors, shared by both routes. A finer mesh for $e_{33}^{(0)}$ and $Z$, with the slope left unchanged, lowers the sum by about 0.2 %. Full convergence lowers it by about 0.5 %, to $0.959\ \mathrm{C/m^2}$ with $Z=2.594$, so the third decimal quoted here serves the comparison of routes and is not a converged property of the model. The comparison with direct relaxation tests the chain rule, the factor 2 for the two anions, the sign and equation (10). The area factor in $K$ is common to both sides and would cancel. It was checked separately with point charges, whose dipole was divided by a volume computed from the lattice vectors. The stress in an applied field was not computed, so the converse route rests on its derivation.

With the axial bond length held, the crystal gives $2.590\ \mathrm{C/m^2}$, in agreement with (11): $-1.1596+3.8502\times2.5972\times0.37500=2.590$. The constrained value is thus more than twice the relaxed one.

The slope $-0.212$ is smaller in size than the spring value $-0.25$. The spring value was derived for equal central forces that vanish in the ideal structure. The electronic energy of the test crystal is not a sum of such forces, so the two values need not agree.

With the hopping reduced to 3 % of its full strength, $n=0.001674$, and (15) predicts $Z-3=0.00223$. The computed value is $0.00221$, and the computed $e_{33}^{(0)}/K$ is $-0.00221$. At full hopping the relation fails. There $Z$ is below 3, so $-K(Z-3)$ would be about $+1.6\ \mathrm{C/m^2}$, whereas the computed clamped part is $-1.16\ \mathrm{C/m^2}$. The limit explains a sign at weak covalency and must not be used to estimate $e_{33}^{(0)}$ in a nitride.

## An AlN resonator film

Consider an AlN film in a thickness-mode radio-frequency resonator. If the film is much wider than it is thick, lateral inertia nearly suppresses its average lateral strain at the resonance frequency, as (1) assumes. Under a static strain, width alone is not enough, and the film must be held laterally. This is assumed below unless free sides are mentioned. Rough typical inputs are $a=0.31$ nm, $c=0.50$ nm, $Z=2.7$, $du/d\varepsilon=-0.18$ and $e_{33}^{(0)}=-0.5\ \mathrm{C/m^2}$. Then

$$
K=\frac{4(1.602\times10^{-19}\ \mathrm C)}{1.732\,(3.1\times10^{-10}\ \mathrm m)^2}=3.85\ \mathrm{C/m^2},
$$

$$
e_{33}=-0.50+3.85\times2.7\times0.18=-0.50+1.87=1.37\ \mathrm{C/m^2},
$$

or $137\ \mathrm{\mu C/cm^2}$. A strain of 0.1 % changes the short-circuit polarization by $0.137\ \mathrm{\mu C/cm^2}$. Relative to a homogeneous stretch, the anions move by $c\,\delta u=-0.09$ pm.

The partial cancellation magnifies errors. An error of 0.01 in $du/d\varepsilon$ is 5.6 % of that slope, but it changes $e_{33}$ by $0.104\ \mathrm{C/m^2}$, which is 7.6 % of the total. Even the first decimal of $e_{33}$ is therefore uncertain with these inputs.

### Zero field and open circuit

Let the film be short-circuited before it is strained, and its electrodes then disconnected. Their charge can no longer change, so the change of displacement vanishes: $e_{33}\varepsilon+\varepsilon_0\varepsilon_rE=0$. The field is $E=-e_{33}\varepsilon/(\varepsilon_0\varepsilon_r)$, and the change of polarization, written $P$ here, becomes

$$
P=e_{33}\varepsilon+\varepsilon_0(\varepsilon_r-1)E=\frac{e_{33}\varepsilon}{\varepsilon_r}.
$$

For a rough $\varepsilon_r=10$, the field has size 0.155 MV/cm, about 1.6 % of a rough breakdown field of 10 MV/cm. The change of polarization falls to $0.014\ \mathrm{\mu C/cm^2}$. The field also pushes the anions up, by about 0.034 pm if the restoring force is estimated from a rough transverse optical frequency of 18 THz. This cancels 38 % of the strain-induced shift. A slope $du/d\varepsilon$ obtained at open circuit would therefore be far too small in size for use in (1).

### The real film

The result lies near $1.5\ \mathrm{C/m^2}$, a rough value often quoted for AlN. With inputs this rough, the closeness is not a test of (1). In a working resonator the strain varies through the thickness. Short-circuited electrodes then make only the average field zero, not the local one. This is handled by keeping the zero-field $e_{33}$ and adding the field explicitly. For a rough stiffness of 390 GPa, the strain-induced field then stiffens the film by 5.4 % at open circuit. If the sides were free instead of clamped, a lateral contraction of 0.2 times the axial strain and a rough $e_{31}=-0.6\ \mathrm{C/m^2}$ would add $2\times0.2\times0.6=0.24\ \mathrm{C/m^2}$, or 18 % of $e_{33}$. With a rough pyroelectric coefficient of $7\ \mathrm{\mu C/(m^2\,K)}$, heating by 50 K would change the polarization by about $0.035\ \mathrm{\mu C/cm^2}$, a quarter of the strain signal, so a static measurement needs a steady temperature. At 2 GHz, about $10^{-4}$ of the optical frequency, the ions follow the strain almost as in the static case if damping is weak. Nonlinearity was sized in the test crystal alone, where it is 0.4 % of the linear response at this strain.

## What each derivation assumes

The first derivation needs a polarization that varies smoothly with $\varepsilon$ and $u$, and a known path $u(\varepsilon)$. It does not ask why $u$ follows that path. It therefore also covers constrained motion, such as the fixed bond length in (11), and slopes taken from a different source than the polarization. It does not supply the slope.

The second derivation needs more. The crystal must have an energy function with a stable minimum in $u$, and its forces, stress and polarization must all derive from that one function. In return it yields the slope through (10) and shows that the direct and converse effects share one coefficient. If the forces come from one approximation and the polarization from another, (2) still combines the numbers consistently, but the equality with the stress response is no longer guaranteed.

Both derivations fail if the gap closes, because a static polarization is then undefined. For a freely relaxing $u$, the linear form is also lost as $W_{uu}$ tends to zero while $W_{u\varepsilon}$ stays finite. By (10) the slope then grows without limit, and an expansion in strain can fail altogether. The equilibrium $u$ must then be found from the full condition $W_u(\varepsilon,u)=0$.

In an alloy the atoms no longer share one $u$. If $\zeta_i$ is the fractional height of atom $i$ and the atoms relax along $c$, the step from (3) to (4) gives instead

$$
e_{33}=e_{33}^{(0)}+\frac{ec}{\Omega}\sum_i Z_i\frac{d\zeta_i}{d\varepsilon},
$$

with $\Omega$ and $c$ those of the larger cell. Sideways relaxation adds terms with the off-diagonal Born charges. For two equivalent anions with charge $-Z$ and $d\zeta_i/d\varepsilon=du/d\varepsilon$, the sum returns to (1). The full set of computed values is in the numerical output.

## Computed values

```
TEST CRYSTAL (round model parameters)
a = 3.10 angstrom, c = 5.062 angstrom
on-site cation s, p = -10, -5 eV
on-site anion s, p = -26, -14 eV
hopping coefficients ss, sp = -1.32, 1.42
hopping coefficients pp sigma, pi = 2.22, -0.63
repulsion per bond = 2.776 eV
smallest gap on mesh = 9.25 eV
relaxed u = 0.37500
K = 3.8502 C/m^2
Born charge cation, anion = 2.5972, -2.5972 e
their sum: one step -1.0e-05, two steps -2.9e-11 e
du/dstrain, direct relaxation = -0.21231
du/dstrain, energy curvatures = -0.21233
clamped-ion e33 = -1.1596 C/m^2
internal e33 = 2.1232 C/m^2
sum of both parts = 0.9636 C/m^2
e33 from direct relaxation = 0.9634 C/m^2
e33 parts on finer mesh = 0.9614 C/m^2
e33 at fixed axial bond length = 2.5902 C/m^2
du/dstrain, central springs = -0.25000
WEAK-COVALENCY LIMIT
hopping factor = 0.03
electrons passed per bond n = 0.001674
Z - 3: computed 0.002206, 4n/3 = 0.002232
clamped e33 / K: computed -0.002212
AlN FILM (rough typical inputs)
a = 0.31 nm, c = 0.50 nm, Z = 2.7 e
du/dstrain = -0.18, strain = 0.1 %
K = 3.850 C/m^2
clamped-ion e33 = -0.50 C/m^2
internal e33 = 1.871 C/m^2
total e33 = 1.371 C/m^2 = 137.1 uC/cm^2
short-circuit polarization = 0.1371 uC/cm^2
anion shift from change of u = -0.0900 pm
NEGLECTED EFFECTS (rough inputs)
relative permittivity = 10, C33 = 390 GPa
open-circuit field = 0.155 MV/cm
rough breakdown field = 10 MV/cm
open-circuit polarization = 0.0137 uC/cm^2
sublattice shift by that field = 0.0342 pm
piezoelectric stiffening of C33 = 5.44 %
rough e31 = -0.6 C/m^2, contraction ratio = 0.2
free sides would add to e33: 0.240 C/m^2
rough pyroelectric size = 7 uC/(m^2 K)
50 K heating: 0.0350 uC/cm^2
drive = 2 GHz, TO mode = 18 THz
ion lag, (drive/TO)^2 = 1.2e-08
slope error 0.01 changes e33 by 0.104 C/m^2
nonlinear share, test crystal = -0.425 %
```
